# Permittivity Added by Freely Rotating Silanol Dipoles: test program

```python
"""Static permittivity added by freely rotating permanent dipoles.

Result under test (no local fields, weak field E):
    delta_eps = N mu^2 / (3 eps0 k T)
N: dipoles per volume, mu: moment of one dipole, T: temperature,
eps0: vacuum permittivity, k: Boltzmann constant, x = mu E / (k T).
The leading relative error of the weak-field formula is x^2 / 15.
The check averages the dipole vector over all directions numerically,
with the full Boltzmann weight and a field along a skew axis.
"""
import numpy as np
from scipy.constants import c, epsilon_0, k

density_cm3 = 1e21
moment_debye = 1.6
temperature = 300.0
strong_field = 1e8      # V/m
weak_field = 1e5        # V/m

debye = 1e-21 / c       # C m
density = density_cm3 * 1e6
moment = moment_debye * debye

# Directions on the unit sphere with their solid-angle weights
nodes, node_weights = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
cos_polar, azimuth = np.meshgrid(nodes, phi, indexing="ij")
sin_polar = np.sqrt(1 - cos_polar**2)
directions = np.stack([sin_polar * np.cos(azimuth),
                       sin_polar * np.sin(azimuth),
                       cos_polar], axis=-1).reshape(-1, 3)
solid_angle = np.repeat(node_weights, len(phi)) * 2 * np.pi / len(phi)
field_axis = np.array([1.0, 2.0, 2.0]) / 3.0


def mean_direction(field, temp):
    """Thermal average of the unit vector along the dipole."""
    energy = -moment * field * (directions @ field_axis)
    weight = solid_angle * np.exp(-energy / (k * temp))
    return weight @ directions / weight.sum()


def added_permittivity_numeric(field, temp):
    """Dipole polarization along the field divided by eps0 E."""
    alignment = mean_direction(field, temp) @ field_axis
    return density * moment * alignment / (epsilon_0 * field)


def added_permittivity_formula(temp):
    return density * moment**2 / (3 * epsilon_0 * k * temp)


# The mean dipole must lie along the field
mean_vector = mean_direction(strong_field, temperature)
alignment = mean_vector @ field_axis
transverse = np.linalg.norm(mean_vector - alignment * field_axis)
assert transverse < 1e-10 * alignment

# Weak-field formula, including its dependence on temperature
for temp in (200.0, 300.0, 450.0):
    numeric = added_permittivity_numeric(weak_field, temp)
    assert abs(numeric / added_permittivity_formula(temp) - 1) < 1e-6

# Leading correction at strong field; the next order is below 1 percent of it
x = moment * strong_field / (k * temperature)
delta_formula = added_permittivity_formula(temperature)
delta_weak = added_permittivity_numeric(weak_field, temperature)
delta_strong = added_permittivity_numeric(strong_field, temperature)
deficit = 1 - delta_strong / delta_formula
assert abs(deficit / (x**2 / 15) - 1) < 0.01

# The value claimed in the exercise
assert round(delta_weak, 2) == 0.26

print(f"Dipole density: {density_cm3:.1e} cm^-3 = {density:.1e} m^-3")
print(f"Dipole moment: {moment_debye:.1f} D = {moment:.4e} C m")
print(f"One debye: {debye:.5e} C m")
print(f"Temperature: {temperature:.0f} K")
print(f"Boltzmann constant k: {k:.6e} J/K")
print(f"Vacuum permittivity eps0: {epsilon_0:.5e} F/m")
print(f"Thermal energy kT: {k * temperature:.4e} J")
print(f"mu^2: {moment**2:.4e} C^2 m^2")
print(f"N mu^2: {density * moment**2:.4e} C^2/m")
print(f"3 eps0 kT: {3 * epsilon_0 * k * temperature:.4e} C^2/m")
print(f"Added permittivity, formula: {delta_formula:.4f} (no unit)")
print(f"Weak field used in the numerical average: {weak_field:.1e} V/m")
print(f"Added permittivity, weak-field average: {delta_weak:.4f} (no unit)")
print(f"Strong field: {strong_field:.1e} V/m")
print(f"x = mu E/(kT) at strong field: {x:.4f} (no unit)")
print(f"Mean cosine at strong field: {alignment:.5f} (no unit)")
print(f"x/3 at strong field: {x / 3:.5f} (no unit)")
print(f"Predicted deficit x^2/15: {100 * x**2 / 15:.3f} percent")
print(f"Computed deficit: {100 * deficit:.3f} percent")
print(f"Added permittivity at strong field: {delta_strong:.4f} (no unit)")
print("success")
```

Running it gives:

```
Dipole density: 1.0e+21 cm^-3 = 1.0e+27 m^-3
Dipole moment: 1.6 D = 5.3370e-30 C m
One debye: 3.33564e-30 C m
Temperature: 300 K
Boltzmann constant k: 1.380649e-23 J/K
Vacuum permittivity eps0: 8.85419e-12 F/m
Thermal energy kT: 4.1419e-21 J
mu^2: 2.8484e-59 C^2 m^2
N mu^2: 2.8484e-32 C^2/m
3 eps0 kT: 1.1002e-31 C^2/m
Added permittivity, formula: 0.2589 (no unit)
Weak field used in the numerical average: 1.0e+05 V/m
Added permittivity, weak-field average: 0.2589 (no unit)
Strong field: 1.0e+08 V/m
x = mu E/(kT) at strong field: 0.1289 (no unit)
Mean cosine at strong field: 0.04290 (no unit)
x/3 at strong field: 0.04295 (no unit)
Predicted deficit x^2/15: 0.111 percent
Computed deficit: 0.111 percent
Added permittivity at strong field: 0.2586 (no unit)
success
```
